# Subband lowering by oxide penetration in a triangular well: a program that tests the result

```python
"""Lowering of triangular-well subbands by penetration into an oxide.

Result under test: E0_n - E_n is approximately F*lam, and rigorously
  (F/k) arctan(k lam) < E0_n - E_n < F*lam,
  lam = (m_o/m_s)/kappa, kappa = sqrt(2 m_o (V0-E_n))/hbar,
  k = sqrt(2 m_s E0_n)/hbar.
F: force (slope of potential energy) in the semiconductor, z > 0
V0: flat oxide barrier, z < 0;  m_s, m_o: masses in electron masses
E0_n: hard-wall level;  E_n: level with penetration
psi and psi'/m are continuous at z = 0. Energies in meV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

MEV = const.e * 1e-3
KIN = const.hbar**2 / (2 * const.m_e) / MEV * 1e18  # hbar^2/(2 m_e)
HARTREE = const.physical_constants["Hartree energy"][0] / MEV
FORCE, BARRIER, M_OX = 50.0, 3000.0, 0.5
LADDERS = {"heavy": 0.9, "light": 0.2}
LEVELS = (1, 2, 3, 10)

zeros, slope_zeros = ai_zeros(10)[:2]
A = -zeros
for _ in range(3):                       # Newton polishing of the zeros
    ai, aip = airy(-A)[:2]
    A = A + ai / aip
A_SLOPE = -slope_zeros


def airy_length(m_s, force=FORCE):
    return (KIN / (m_s * force)) ** (1 / 3)


def decay_constant(energy, barrier=BARRIER):
    return np.sqrt(M_OX * (barrier - energy) / KIN)


def weighted_length(energy, m_s, barrier=BARRIER):
    return M_OX / m_s / decay_constant(energy, barrier)


def matched_lowering(n, m_s, force=FORCE, barrier=BARRIER):
    """Lowering from exact matching of Airy function and exponential."""
    length = airy_length(m_s, force)
    a = A[n - 1]

    def mismatch(delta):
        value, slope = airy(-a + delta)[:2]
        energy = force * length * (a - delta)
        s = weighted_length(energy, m_s, barrier) / length
        return value - s * slope

    delta = brentq(mismatch, 0.0, a - A_SLOPE[n - 1], xtol=1e-15)
    return force * length * delta


def grid_levels(m_s, oxide=True, oxide_slope=0.0):
    """Variable-mass Hamiltonian on a grid, extrapolated in spacing."""
    results = []
    for per_nm in (100, 200):
        h = 1.0 / per_nm
        left = 3 * per_nm if oxide else 0
        index = np.arange(-left + 1, 37 * per_nm)
        z = index * h
        potential = np.where(index < 0, BARRIER + oxide_slope * z, FORCE * z)
        if oxide:
            potential[index == 0] = BARRIER / 2
        # inverse mass on the interval to the left of each node
        edges = np.arange(-left + 1, 37 * per_nm + 1)
        inverse_mass = np.where(edges <= 0, 1 / M_OX, 1 / m_s)
        hop = KIN * inverse_mass / h**2
        diagonal = hop[:-1] + hop[1:] + potential
        results.append(eigh_tridiagonal(
            diagonal, -hop[1:-1], eigvals_only=True,
            select="i", select_range=(0, 9)))
    return (4 * results[1] - results[0]) / 3


print(f"hbar^2/(2 m_e) = {KIN:.4f} meV nm^2")
print(f"force F = {FORCE:.1f} meV/nm; barrier V0 = {BARRIER:.0f} meV")
print(f"oxide mass = {M_OX:.2f} electron masses")
print("Airy zeros a_1,a_2,a_3,a_10 (no unit) = "
      + ", ".join(f"{A[n - 1]:.4f}" for n in LEVELS))
kappa0 = decay_constant(0.0)
print(f"kappa at E=0 = {kappa0:.4f} 1/nm; 1/kappa = {1 / kappa0:.4f} nm")
print(f"F/kappa at E=0 (psi' continuous) = {FORCE / kappa0:.3f} meV")

largest_grid_gap = 0.0
for name, m_s in LADDERS.items():
    length = airy_length(m_s)
    lam0 = weighted_length(0.0, m_s)
    hard_grid = grid_levels(m_s, oxide=False)
    soft_grid = grid_levels(m_s)
    print(f"{name} ladder: m_s = {m_s:.2f} electron masses")
    print(f" L = {length:.4f} nm; F L = {FORCE * length:.3f} meV")
    print(f" lam0 = {lam0:.4f} nm; F lam0 = {FORCE * lam0:.3f} meV")
    for n in LEVELS:
        hard = FORCE * length * A[n - 1]
        lowering = matched_lowering(n, m_s)
        energy = hard - lowering
        lam = weighted_length(energy, m_s)
        k = np.sqrt(m_s * hard / KIN)
        upper = FORCE * lam
        lower = FORCE / k * np.arctan(k * lam)
        grid_lowering = hard_grid[n - 1] - soft_grid[n - 1]

        # Diagonalization against Airy levels and matching condition
        assert abs(hard_grid[n - 1] - hard) < 2e-3
        assert abs(soft_grid[n - 1] - energy) < 2e-3
        largest_grid_gap = max(largest_grid_gap,
                               abs(grid_lowering - lowering))
        # Two-sided bound
        assert lower < lowering < upper
        # Approximate common lowering for levels far below the barrier
        if n <= 3:
            assert abs(grid_lowering / (FORCE * lam0) - 1) < 0.10
        # Force on the hard wall equals F for every level
        norm = quad(lambda x: airy(x)[0] ** 2, -A[n - 1], 12,
                    epsabs=1e-12, limit=200)[0]
        slope_squared = airy(-A[n - 1])[1] ** 2 / (norm * length**3)
        assert abs(KIN / m_s * slope_squared / FORCE - 1) < 1e-7

        print(f" n={n}: E0 = {hard:.3f}, E = {energy:.3f} meV")
        print(f"  lowering = {lowering:.3f}, grid {grid_lowering:.3f} meV")
        print(f"  bounds = {lower:.3f} to {upper:.3f} meV;"
              f" (k lam)^2/3 = {(k * lam)**2 / 3:.4f}")

    first = matched_lowering(1, m_s)
    first_energy = FORCE * length * A[0] - first
    mass_error = abs(first - FORCE * weighted_length(first_energy, m_s))
    plain_error = abs(first - FORCE / decay_constant(first_energy))
    assert plain_error > 5 * mass_error

    doubled = matched_lowering(1, m_s, force=2 * FORCE)
    assert abs(doubled / first - 2) < 0.06
    print(f" n=1 lowering = {first / HARTREE:.3e} hartree")
    print(f" n=1 lowering at 2F = {doubled:.3f} meV")

    # Leading trend with level energy, tested at a very high barrier
    high = 100 * BARRIER
    trend = 0.5 - M_OX / (3 * m_s)
    for n in (1, 2, 3):
        ratio = (matched_lowering(n, m_s, barrier=high)
                 / (FORCE * weighted_length(0.0, m_s, high)))
        measured = (ratio - 1) * high / (FORCE * length * A[n - 1])
        assert abs(measured - trend) < 0.005
    print(f" trend coefficient 1/2-m_o/(3m_s) = {trend:.4f} (no unit)")

# Tilted oxide, with a distant hard gate wall keeping the state bound
m_s = LADDERS["heavy"]
oxide_slope = 3 * FORCE
extra = grid_levels(m_s)[0] - grid_levels(m_s, oxide_slope=oxide_slope)[0]
energy = FORCE * airy_length(m_s) * A[0] - matched_lowering(1, m_s)
relative = oxide_slope / (4 * decay_constant(energy) * (BARRIER - energy))
predicted = FORCE * weighted_length(energy, m_s) * relative
assert abs(extra / predicted - 1) < 0.05
print(f"tilted oxide: slope = {oxide_slope:.0f} meV/nm, thickness 3 nm")
print(f" relative change of lam, heavy n=1 = {relative:.5f} (no unit)")
print(f" extra lowering: grid {extra:.5f}, formula {predicted:.5f} meV")
print(f"largest grid-matching gap in lowering = {largest_grid_gap:.1e} meV")
print("verified")
```

Output:

```
hbar^2/(2 m_e) = 38.0998 meV nm^2
force F = 50.0 meV/nm; barrier V0 = 3000 meV
oxide mass = 0.50 electron masses
Airy zeros a_1,a_2,a_3,a_10 (no unit) = 2.3381, 4.0879, 5.5206, 12.8288
kappa at E=0 = 6.2746 1/nm; 1/kappa = 0.1594 nm
F/kappa at E=0 (psi' continuous) = 7.969 meV
heavy ladder: m_s = 0.90 electron masses
 L = 0.9460 nm; F L = 47.301 meV
 lam0 = 0.0885 nm; F lam0 = 4.427 meV
 n=1: E0 = 110.596, E = 106.119 meV
  lowering = 4.477, grid 4.477 meV
  bounds = 4.476 to 4.507 meV; (k lam)^2/3 = 0.0071
 n=2: E0 = 193.366, E = 188.848 meV
  lowering = 4.517, grid 4.517 meV
  bounds = 4.516 to 4.573 meV; (k lam)^2/3 = 0.0127
 n=3: E0 = 261.130, E = 256.579 meV
  lowering = 4.551, grid 4.551 meV
  bounds = 4.550 to 4.629 meV; (k lam)^2/3 = 0.0176
 n=10: E0 = 606.818, E = 602.080 meV
  lowering = 4.739, grid 4.739 meV
  bounds = 4.737 to 4.952 meV; (k lam)^2/3 = 0.0469
 n=1 lowering = 1.645e-04 hartree
 n=1 lowering at 2F = 9.012 meV
 trend coefficient 1/2-m_o/(3m_s) = 0.3148 (no unit)
light ladder: m_s = 0.20 electron masses
 L = 1.5619 nm; F L = 78.093 meV
 lam0 = 0.3984 nm; F lam0 = 19.922 meV
 n=1: E0 = 182.589, E = 163.033 meV
  lowering = 19.557, grid 19.557 meV
  bounds = 19.483 to 20.486 meV; (k lam)^2/3 = 0.0536
 n=2: E0 = 319.239, E = 299.937 meV
  lowering = 19.303, grid 19.303 meV
  bounds = 19.234 to 20.999 meV; (k lam)^2/3 = 0.0985
 n=3: E0 = 431.116, E = 412.003 meV
  lowering = 19.112, grid 19.112 meV
  bounds = 19.048 to 21.449 meV; (k lam)^2/3 = 0.1388
 n=10: E0 = 1001.835, E = 983.481 meV
  lowering = 18.354, grid 18.354 meV
  bounds = 18.303 to 24.299 meV; (k lam)^2/3 = 0.4140
 n=1 lowering = 7.187e-04 hartree
 n=1 lowering at 2F = 38.733 meV
 trend coefficient 1/2-m_o/(3m_s) = -0.3333 (no unit)
tilted oxide: slope = 150 meV/nm, thickness 3 nm
 relative change of lam, heavy n=1 = 0.00210 (no unit)
 extra lowering: grid 0.00935, formula 0.00948 meV
largest grid-matching gap in lowering = 1.4e-06 meV
verified
```
